# Fröhlich coupling from the quantised longitudinal polarisation field: verification in Python

```python
"""
Result under test: the Frohlich coupling of an electron to LO phonons,
  |M_q|^2 = e^2 hbar w_LO (1/eps_inf - 1/eps_s) / (2 eps0 V q^2).
M_q: coupling energy of one mode, q: wavevector, V: crystal volume,
w_LO: longitudinal optical frequency, eps_inf and eps_s: high-frequency
and static relative dielectric constants.
The lattice test uses hbar = e = 1/(4 pi eps0) = cell side = 1.
The GaAs example uses eV and nm, with rough typical material inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc

# ---------- microscopic lattice of polarisable ionic dipoles ----------
ION_CHARGE, ION_MASS, SPRING, ELECTRONIC_POL = 1.0, 1.0, 20.0, 0.10
IDENTITY = np.eye(3)
axis = np.arange(-4, 5)
CELLS = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T.astype(float)


def dipole_tensor(q, eta=2.0):
    """Ewald sum: local field at a site from unit dipoles exp(i q.R)."""
    K = q + 2 * np.pi * CELLS
    K2 = np.sum(K**2, axis=1)
    weight = np.exp(-K2 / (4 * eta**2)) / K2
    tensor = -4 * np.pi * np.einsum("n,na,nb->ab", weight, K, K)
    tensor += 4 * eta**3 / (3 * np.sqrt(np.pi)) * IDENTITY
    R = CELLS[np.sum(CELLS**2, axis=1) > 0]
    r = np.linalg.norm(R, axis=1)
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r)**2)
    first = -erfc(eta * r) / r**2 - gauss / r
    second = 2 * erfc(eta * r) / r**3 + gauss * (2 / r**2 + 2 * eta**2)
    phase = np.cos(R @ q)
    tensor += np.sum(phase * first / r) * IDENTITY
    tensor += np.einsum("n,na,nb->ab",
                        phase * (second - first / r) / r**2, R, R)
    return tensor


def zero_point_variance(frequency):
    """Ground-state <X^2> of a unit-mass oscillator on a sinc grid."""
    x = np.linspace(-4, 4, 81)
    dx = x[1] - x[0]
    n = np.arange(len(x))
    d = n[:, None] - n[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 6, (-1.0)**np.abs(d) / safe**2)
    H = kinetic / dx**2 + np.diag(0.5 * frequency**2 * x**2)
    ground = np.linalg.eigh(H)[1][:, 0]
    return np.sum(ground**2 * x**2)


def lattice_modes(q):
    """Frequencies and V|M_q|^2 from the moving dipoles themselves."""
    T = dipole_tensor(q)
    response = np.linalg.inv(IDENTITY - ELECTRONIC_POL * T)
    force = SPRING * IDENTITY - ION_CHARGE**2 * T @ response
    w2, vectors = np.linalg.eigh((force + force.T) / (2 * ION_MASS))
    frequencies = np.sqrt(w2)
    dipoles = ION_CHARGE * response @ vectors / np.sqrt(ION_MASS)
    potential = 4 * np.pi * (q @ dipoles) / (q @ q)
    variance = np.array([zero_point_variance(w) for w in frequencies])
    return frequencies, potential**2 * variance


direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
probe = 0.7 * direction
assert np.allclose(dipole_tensor(probe, 2.0), dipole_tensor(probe, 1.7),
                   atol=1e-9)
assert abs(np.trace(dipole_tensor(probe))) < 1e-9

# Transverse waves have no macroscopic depolarising field.
T_transverse = dipole_tensor(np.array([0.0, 0.0, 1e-3]))[0, 0]


def transverse_epsilon(polarisability):
    return 1 + 4 * np.pi * polarisability / (1 - polarisability * T_transverse)


toy_inf = transverse_epsilon(ELECTRONIC_POL)
toy_static = transverse_epsilon(ELECTRONIC_POL + ION_CHARGE**2 / SPRING)


def coupling_ratio(q_size):
    """Lattice V|M_q|^2 divided by the long-wavelength formula."""
    frequencies, strengths = lattice_modes(q_size * direction)
    w_long = lattice_modes(0.001 * direction)[0][-1]
    formula = 2 * np.pi * w_long * (1 / toy_inf - 1 / toy_static) / q_size**2
    return np.max(strengths) / formula


toy_w, toy_strength = lattice_modes(0.02 * direction)
toy_lst = (toy_w[-1] / toy_w[0])**2
assert abs(toy_lst / (toy_static / toy_inf) - 1) < 1e-3
assert np.argmax(toy_strength) == 2
assert np.max(toy_strength[:2]) / toy_strength[2] < 1e-5
assert abs(coupling_ratio(0.02) - 1) < 2e-4
error_01 = coupling_ratio(0.1) - 1
error_02 = coupling_ratio(0.2) - 1
assert abs(error_02 / error_01 - 4) < 0.2  # leading correction is q^2

# ---------- displaced oscillator: energy shift -M^2/(hbar w) ----------
levels = np.arange(45)
ladder = np.diag(np.sqrt(levels[1:]), 1)
trial_M = 0.6
shifted = np.linalg.eigvalsh(np.diag(levels) + trial_M * (ladder + ladder.T))
assert abs(shifted[0] + trial_M**2) < 1e-10

# ---------- GaAs example: rough typical inputs, eV and nm ----------
eps_inf, eps_s = 11.0, 13.0
E_LO, mass = 0.036, 0.07
temperature, E_electron = 300.0, 0.100
density_cm3, gap, lattice_nm = 1e16, 1.4, 0.57
volume = 100.0**3
hbar = const.hbar / const.e
kT = const.k * temperature / const.e
e2_eps0 = const.e / const.epsilon_0 * 1e9
h2_2m = const.hbar**2 / (2 * mass * const.m_e * const.e) * 1e18
omega = E_LO / hbar
inverse_difference = 1 / eps_inf - 1 / eps_s
E_TO = E_LO * np.sqrt(eps_inf / eps_s)


def M_squared(q, V):
    return e2_eps0 * E_LO * inverse_difference / (2 * V * q**2)


q_polaron = np.sqrt(E_LO / h2_2m)
M_example = np.sqrt(M_squared(q_polaron, volume))
alpha = (e2_eps0 / (4 * np.pi) * inverse_difference
         / (2 * np.sqrt(h2_2m * E_LO)))

# Two fixed Gaussian charges must end up screened by eps_s.
separation, width = 5.0, 0.5
phonon_part = -quad(lambda q: q**2 / np.pi**2 * M_squared(q, 1.0) / E_LO
                    * np.sinc(q * separation / np.pi)
                    * np.exp(-(q * width)**2), 0, 16,
                    limit=300, epsabs=1e-11)[0]
bare = e2_eps0 * erf(separation / (2 * width)) / (4 * np.pi * separation)
static_total = bare / eps_inf + phonon_part
assert abs(static_total / (bare / eps_s) - 1) < 1e-7

# Second-order energy of an electron at rest, summed over modes.
shift = -quad(lambda q: q**2 / (2 * np.pi**2) * M_squared(q, 1.0)
              / (E_LO + h2_2m * q**2), 0, np.inf)[0]
assert abs(shift / (-alpha * E_LO) - 1) < 1e-7

# Emission rate, formula against a golden-rule momentum integral.
phonons = 1 / np.expm1(E_LO / kT)
rate = (2 * alpha * omega * (phonons + 1) * np.sqrt(E_LO / E_electron)
        * np.arccosh(np.sqrt(E_electron / E_LO)))
k_start = np.sqrt(E_electron / h2_2m)
E_final = E_electron - E_LO
k_end = np.sqrt(E_final / h2_2m)
broadening = 0.0003
nodes, weights = np.polynomial.legendre.leggauss(120)
k_low = np.sqrt((E_final - 8 * broadening) / h2_2m)
k_high = np.sqrt((E_final + 8 * broadening) / h2_2m)
k_grid = 0.5 * (k_high + k_low) + 0.5 * (k_high - k_low) * nodes
k_weight = 0.5 * (k_high - k_low) * weights
transfer = np.sqrt(k_start**2 + k_grid[:, None]**2
                   - 2 * k_start * k_grid[:, None] * nodes[None, :])
delta = (np.exp(-0.5 * ((h2_2m * k_grid**2 - E_final) / broadening)**2)
         / (np.sqrt(2 * np.pi) * broadening))
angular = M_squared(transfer, 1.0) @ weights
golden = (2 * np.pi / hbar * (phonons + 1) / (4 * np.pi**2)
          * np.sum(k_weight * k_grid**2 * delta * angular))
assert abs(golden / rate - 1) < 1e-3  # finite energy broadening

# ---------- effects left out of the example ----------
q_min, q_max = k_start - k_end, k_start + k_end
density = density_cm3 * 1e-21
q_debye = np.sqrt(density * e2_eps0 / (eps_s * kT))
# Static limit only: at small q the carriers cannot follow the LO field.
# Their response at the LO frequency changes the rate by about +0.3%.
screened = quad(lambda q: q**3 / (q**2 + q_debye**2)**2, q_min, q_max)[0]
screen_change = screened / np.log(q_max / q_min) - 1
E_plasmon = np.sqrt(2 * h2_2m * density * e2_eps0 / eps_inf)
density_match = density_cm3 * (E_LO / E_plasmon)**2
N_band = 2 * (kT / (4 * np.pi * h2_2m))**1.5
filling = density / N_band * np.exp(-E_final / kT)
# Dispersion only: the Bloch overlap, left out here, lowers the rate by
# about 4%, so the net effect of nonparabolicity is a decrease.
nonpar = (1 - mass)**2 / gap
k1 = np.sqrt(E_electron * (1 + nonpar * E_electron) / h2_2m)
k2 = np.sqrt(E_final * (1 + nonpar * E_final) / h2_2m)
nonpar_change = ((1 + 2 * nonpar * E_final) * k_start / k1
                 * np.log((k1 + k2) / (k1 - k2)) / np.log(q_max / q_min) - 1)
cell_side = (lattice_nm**3 / 4)**(1 / 3)
lattice_change = coupling_ratio(q_max * cell_side) - 1
change_inf = (1 / (eps_inf + 0.1) - 1 / eps_s) / inverse_difference - 1
change_s = (1 / eps_inf - 1 / (eps_s + 0.1)) / inverse_difference - 1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("LATTICE TEST (model units, cell side a = 1)")
show("ion charge", ION_CHARGE)
show("ion mass", ION_MASS)
show("spring constant", SPRING)
show("electronic polarisability", ELECTRONIC_POL)
show("eps_inf from transverse response", toy_inf)
show("eps_s from transverse response", toy_static)
show("(w_LO/w_TO)^2 from lattice modes", toy_lst, digits=5)
show("eps_s/eps_inf", toy_static / toy_inf, digits=5)
for size in (0.02, 0.1, 0.5, 1.0):
    print(f"lattice/formula |M|^2 at qa={size}: {coupling_ratio(size):.6f}")
show("error ratio, qa=0.2 over qa=0.1", error_02 / error_01)
print("GaAs INPUTS (rough typical values and chosen conditions)")
show("eps_inf", eps_inf)
show("eps_s", eps_s)
show("LO phonon energy", E_LO * 1e3, "meV")
show("electron mass / free mass", mass)
show("temperature", temperature, "K")
show("electron kinetic energy", E_electron * 1e3, "meV")
show("carrier density", density_cm3, "cm^-3")
show("band gap", gap, "eV")
show("lattice constant", lattice_nm, "nm")
show("normalisation volume", volume, "nm^3")
print("GaAs RESULTS")
show("1/eps_inf - 1/eps_s", inverse_difference)
show("TO phonon energy", E_TO * 1e3, "meV")
show("e^2/eps0", e2_eps0, "eV nm", 5)
show("V q^2 |M_q|^2", M_squared(1.0, 1.0), "eV^2 nm")
show("polaron wavevector q_p", q_polaron, "nm^-1")
show("polaron length 1/q_p", 1 / q_polaron, "nm")
show("|M_q| at q_p", M_example * 1e3, "meV")
show("|M_q| at 2 q_p", np.sqrt(M_squared(2*q_polaron, volume))*1e3, "meV")
show("Frohlich alpha", alpha)
show("polaron energy shift", shift * 1e3, "meV")
show("static pair: separation", separation, "nm")
show("static pair: eps_inf energy", bare / eps_inf * 1e3, "meV")
show("static pair: phonon energy", phonon_part * 1e3, "meV")
show("static pair: total energy", static_total * 1e3, "meV")
show("phonon occupation N", phonons)
show("LO emission rate", rate * 1e-12, "ps^-1")
show("LO emission time", 1e12 / rate, "ps")
show("smallest, emission q", q_min, "nm^-1")
show("largest, emission q", q_max, "nm^-1")
print("NEGLECTED EFFECTS AND INPUT SENSITIVITY")
show("static screening (wrong sign at LO frequency), rate change", 100 * screen_change, "%", 2)
show("plasmon energy", E_plasmon * 1e3, "meV", 3)
show("density for plasmon = LO energy", density_match, "cm^-3", 2)
show("final-state filling", 100 * filling, "%", 2)
show("nonparabolic dispersion without Bloch overlap, rate change", 100 * nonpar_change, "%", 2)
show("toy lattice change of |M|^2 at q_max", 100*lattice_change, "%", 2)
show("hbar*rate / LO energy", 100 * hbar * rate / E_LO, "%", 2)
show("eps_inf + 0.1, strength change", 100 * change_inf, "%", 2)
show("eps_s + 0.1, strength change", 100 * change_s, "%", 2)
print("finished without a failed check")
```

Printed output:

```
LATTICE TEST (model units, cell side a = 1)
ion charge: 1
ion mass: 1
spring constant: 20
electronic polarisability: 0.1
eps_inf from transverse response: 3.162
eps_s from transverse response: 6.071
(w_LO/w_TO)^2 from lattice modes: 1.9199
eps_s/eps_inf: 1.9199
lattice/formula |M|^2 at qa=0.02: 1.000025
lattice/formula |M|^2 at qa=0.1: 1.000638
lattice/formula |M|^2 at qa=0.5: 1.015938
lattice/formula |M|^2 at qa=1.0: 1.063549
error ratio, qa=0.2 over qa=0.1: 4
GaAs INPUTS (rough typical values and chosen conditions)
eps_inf: 11
eps_s: 13
LO phonon energy: 36 meV
electron mass / free mass: 0.07
temperature: 300 K
electron kinetic energy: 100 meV
carrier density: 1e+16 cm^-3
band gap: 1.4 eV
lattice constant: 0.57 nm
normalisation volume: 1e+06 nm^3
GaAs RESULTS
1/eps_inf - 1/eps_s: 0.01399
TO phonon energy: 33.12 meV
e^2/eps0: 18.095 eV nm
V q^2 |M_q|^2: 0.004555 eV^2 nm
polaron wavevector q_p: 0.2572 nm^-1
polaron length 1/q_p: 3.888 nm
|M_q| at q_p: 0.2624 meV
|M_q| at 2 q_p: 0.1312 meV
Frohlich alpha: 0.07194
polaron energy shift: -2.59 meV
static pair: separation: 5 nm
static pair: eps_inf energy: 26.18 meV
static pair: phonon energy: -4.028 meV
static pair: total energy: 22.15 meV
phonon occupation N: 0.3306
LO emission rate: 6.902 ps^-1
LO emission time: 0.1449 ps
smallest, emission q: 0.08573 nm^-1
largest, emission q: 0.7715 nm^-1
NEGLECTED EFFECTS AND INPUT SENSITIVITY
static screening (wrong sign at LO frequency), rate change: -3.1 %
plasmon energy: 4.23 meV
density for plasmon = LO energy: 7.2e+17 cm^-3
final-state filling: 0.18 %
nonparabolic dispersion without Bloch overlap, rate change: 2.5 %
toy lattice change of |M|^2 at q_max: 0.49 %
hbar*rate / LO energy: 13 %
eps_inf + 0.1, strength change: -5.9 %
eps_s + 0.1, strength change: 4.2 %
finished without a failed check
```
